# Inferring donor density and effective field from hole mobility in a Ge pMOSFET

## The problem

A long-channel Ge pMOSFET has a uniformly doped n-type body. A small drain voltage is applied, so the channel sits at the source potential. The body is biased positively with respect to the source by $V_0=0$, $V_1=$ 1 V or $V_2=$ 3 V, which reverse-biases the junction between channel and body.

For each body bias, the table lists the hole sheet density at which the mobility $\mu$ passes through three chosen levels. The readings were made for this exercise and rounded to two decimals. Densities are in units of $10^{12}\ \mathrm{cm^{-2}}$.

| Level $j$ | $\mu$ in $\mathrm{cm^2/(V\,s)}$ | $N_{j0}$ at $V_0$ | $N_{j1}$ at $V_1$ | $N_{j2}$ at $V_2$ |
|---|---|---|---|---|
| 1 | 240 | 9.01 | 6.62 | 3.60 |
| 2 | 224 | 10.49 | 8.09 | 5.12 |
| 3 | 208 | 12.31 | 9.89 | 6.92 |

Each density has an independent standard error $s=$ 0.02 in the same units, which includes the error of reading off the mobility level. The temperature is 300 K. The relative permittivity is the compiled static value for Ge, 16.2 (Ioffe Institute), and its error is left out of the analysis.

**Find** the donor density $N_D$, the potential drop $\psi$ across the depletion charge at zero body bias, and the effective normal field at each mobility level, all with standard errors.

## Step 1: the field averaged over the holes

Let $z$ run from the oxide interface into the Ge, let $p(z)$ be the hole density, and let $N=\int_0^\infty p\,dz$. The donors are fully ionised down to the depletion depth $W$, the holes lie at $z<W$, and the field vanishes deep in the body. The permittivity $\varepsilon_s$ is uniform, and $q$ is the elementary charge.

Holes and ionised donors are both positive, so the field points towards the interface. Call its magnitude $F$. Gauss's law, applied between $z$ and the field-free body, gives

$$F(z)=\frac{q}{\varepsilon_s}\left[N_D(W-z)+M(z)\right],\qquad M(z)=\int_z^\infty p(u)\,du .$$

The effective field is the average of $F$ weighted with the hole density:

$$F_{\rm eff}=\frac1N\int_0^\infty p(z)\,F(z)\,dz .$$

Because $p=-dM/dz$, the hole term integrates without any knowledge of the profile:

$$\frac1N\int_0^\infty pM\,dz=-\frac1N\int_0^\infty M\frac{dM}{dz}\,dz=\frac{M(0)^2-M(\infty)^2}{2N}=\frac N2 .$$

With the depletion density $N_{\rm dep}=N_DW$ and the hole centroid $\bar z=\frac1N\int_0^\infty zp\,dz$, the average is

$$F_{\rm eff}=\frac{q}{\varepsilon_s}\left(N_{\rm dep}+\frac N2-N_D\bar z\right).$$

The last term is the donor charge that lies between the interface and the holes. Neglecting depletion charge inside the inversion layer removes it:

$$F_{\rm eff}=\frac{|Q_{\rm dep}|+\eta\,|Q_{\rm inv}|}{\varepsilon_s},\qquad \eta=\frac12,$$

where $|Q_{\rm dep}|=qN_{\rm dep}$ and $|Q_{\rm inv}|=qN$. The factor $1/2$ holds for any hole profile under these premises. The hole nearest the interface feels the field of all the other holes, the deepest one feels none of it, and the weighted average is half.

## Step 2: from equal mobility to depletion charge

The model's premise about transport is that $\mu$ is a strictly decreasing function of $F_{\rm eff}$ alone, the same function at every body bias. Equal mobility then means equal $F_{\rm eff}$. If $N_{{\rm dep},k}$ is the depletion density at bias $V_k$,

$$N_{{\rm dep},k}-N_{{\rm dep},0}=\frac{N_{j0}-N_{jk}}{2}.$$

Take the potential drop across the depletion charge to be $\psi+V_k$, with the same $\psi$ for all nine readings. The left side then doesn't depend on the level $j$, so the differences in each bias column must agree between levels. All six differences lie within $\sqrt2\,s$, the standard error of a single difference, of their column means.

The levels may therefore be averaged. With $\bar N_k=\frac13\sum_jN_{jk}$, define

$$D_k=\frac{\bar N_0-\bar N_k}{2}.$$

The data give $D_1=$ 1.202 and $D_2=$ 2.695, in units of $10^{12}\ \mathrm{cm^{-2}}$.

## Step 3: from depletion charge to the parameters

Integrating the donor field $qN_D(W-z)/\varepsilon_s$ from $0$ to $W$ gives the drop $qN_DW^2/(2\varepsilon_s)=\psi+V_k$. Hence

$$N_{{\rm dep},k}^2=a(\psi+V_k),\qquad a=\frac{2\varepsilon_sN_D}{q}.$$

Write $n=N_{{\rm dep},0}$, so that $n^2=a\psi$. Substituting $N_{{\rm dep},k}=n+D_k$ cancels $n^2$ and leaves equations linear in $a$ and $n$:

$$aV_k-2nD_k=D_k^2,\qquad k=1,2 .$$

With the abbreviations $A=V_2D_1-V_1D_2$ and $B=V_1D_2^2-V_2D_1^2$, their solution is

$$a=\frac{D_1D_2(D_2-D_1)}{A},\qquad n=\frac{B}{2A},\qquad \psi=\frac{n^2}{a}.$$

For $0<V_1<V_2$ and positive $D_k$, both $a$ and $n$ are positive exactly when

$$\frac{V_1}{V_2}<\frac{D_1}{D_2}<\sqrt{\frac{V_1}{V_2}} .$$

This can be checked before solving. Here the ratio is 0.446, and the bounds are 0.333 and 0.577.

## Step 4: how the errors carry through

Each mean $\bar N_k$ has the standard error $\sigma=s/\sqrt3$. Both $D_1$ and $D_2$ contain $\bar N_0$, so their errors are correlated:

$$\mathrm{var}(D_1)=\mathrm{var}(D_2)=\frac{\sigma^2}{2},\qquad \mathrm{cov}(D_1,D_2)=\frac{\sigma^2}{4}.$$

To first order, a function $f(D_1,D_2)$ with partial derivatives $f_1,f_2$ has the variance

$$\sigma_f^2=\frac{\sigma^2}{2}\left(f_1^2+f_1f_2+f_2^2\right).$$

Relative errors follow from the derivatives of logarithms. For $\ln a$, and thus for $\ln N_D$,

$$\alpha_1=\frac1{D_1}-\frac1{D_2-D_1}-\frac{V_2}{A},\qquad \alpha_2=\frac1{D_2}+\frac1{D_2-D_1}+\frac{V_1}{A}.$$

For $\ln n$,

$$\beta_1=-\frac{2V_2D_1}{B}-\frac{V_2}{A},\qquad \beta_2=\frac{2V_1D_2}{B}+\frac{V_1}{A}.$$

For $\ln\psi=2\ln n-\ln a$ the derivatives are $2\beta_k-\alpha_k$.

In the allowed range of $D_1/D_2$, $A$ and $B$ are positive and $V_2/A>1/D_1$. Therefore $\alpha_1$ and $\beta_1$ are negative, while $\alpha_2$ and $\beta_2$ are positive. The cross term $f_1f_2$ is negative for both $N_D$ and $n$, so leaving out the covariance would overstate their errors.

| Quantity | Value | Standard error | Relative error in percent |
|---|---|---|---|
| $N_D$ in $\mathrm{cm^{-3}}$ | 2.97 × 10¹⁷ | 6.7 × 10¹⁵ | 2.3 |
| $n$ in $\mathrm{cm^{-2}}$ | 1.61 × 10¹² | 6.6 × 10¹⁰ | 4.1 |
| $\psi$ in V | 0.488 | 0.029 | 5.9 |

## Step 5: the effective field

At zero body bias, level $j$ has

$$F_{{\rm eff},j}=\frac{q}{\varepsilon_s}X_j,\qquad X_j=n+\frac{N_{j0}}2 .$$

The reading $N_{j0}$ enters twice: directly, and through $\bar N_0$ in $n$. Let $g_k=n\beta_k$ be the derivatives of $n$ with respect to $D_k$. Since $\mathrm{cov}(\bar N_0,N_{j0})=\sigma^2$, the covariance of $n$ and $N_{j0}$ is $(g_1+g_2)\sigma^2/2$, and

$$\sigma_X^2=\sigma_n^2+\frac{(g_1+g_2)\sigma^2}{2}+\frac{s^2}{4}.$$

| $\mu$ in $\mathrm{cm^2/(V\,s)}$ | $F_{\rm eff}$ in V/cm |
|---|---|
| 240 | 6.83 × 10⁵ |
| 224 | 7.66 × 10⁵ |
| 208 | 8.67 × 10⁵ |

The standard error of each field is 7100 V/cm. At level 1 this is 1.0 percent, a smaller relative error than that of $n$.

## What the answer rests on

**The factor $\eta$.** If the mobility followed a field with another weight $\eta$, each $D_k$ would be multiplied by $2\eta$. The formulas of Step 3 then multiply $n$ by $2\eta$ and $N_D$ by $4\eta^2$, but leave $\psi$ unchanged. A plausible $\psi$ is therefore no evidence for $\eta=1/2$. An independently known donor density $N_{\rm ref}$ is a test, because it gives

$$\eta=\frac12\sqrt{\frac{N_{\rm ref}}{N_D}},$$

where $N_D$ is the value inferred with $\eta=1/2$. A common scale error in all densities acts in the same way: a relative error $\delta$ changes $N_D$ by $2\delta$ to first order.

**Donors inside the inversion layer.** For an assumed centroid $\bar z=$ 2 nm, the omitted term $N_D\bar z$ is 0.97 percent of $X_1$. In the differences, a centroid common to all readings cancels. If the centroid instead moves from $\bar z_0$ to $\bar z_k$ between two readings of equal mobility, the increase in depletion density becomes

$$N_{{\rm dep},k}-N_{{\rm dep},0}=D_k+N_D(\bar z_k-\bar z_0).$$

A shift of 0.28 nm changes this increase by one standard error of $D_k$. The quoted errors thus cover the scatter of the readings, and a centroid shift has to be corrected separately.

## The same average in a double gate

Consider an undoped Ge film between two identical gates at equal bias, with total hole density $N_{\rm tot}$. By symmetry the field vanishes at the midplane, and each half contains $N_{\rm tot}/2$ holes. The argument of Step 1, applied from one interface to the midplane, gives the average magnitude in each half:

$$F_{\rm eff}=\frac{q}{\varepsilon_s}\,\frac12\,\frac{N_{\rm tot}}{2}=\frac{|Q_{\rm inv,total}|}{4\varepsilon_s}.$$

The signed field averaged over the whole film is zero, because the halves contribute with opposite signs.

Equating this to the field at level 1 gives $N_{\rm tot}=4X_1=$ 2.45 × 10¹³ $\mathrm{cm^{-2}}$, with a standard error of $4\sigma_X=$ 2.6 × 10¹¹ $\mathrm{cm^{-2}}$. This is the total hole density at which the undoped film has the same effective field in each half as the bulk transistor has at level 1.